# Interface capacitance and long-period permittivity from two superlattice periods: test program

```python
"""Result under test: a superlattice of period P at fixed composition obeys
    1/eps(P) = 1/eps_inf + 2*eps0/(C*P),
so permittivities at two periods give C and eps_inf.
eps: relative permittivity normal to the layers; C: excess capacitance per
area of one interface; s = eps0/C: excess length of one interface (nm);
eps_inf: long-period permittivity. Lengths are in nm unless stated.
Independent road: Poisson's equation solved for complete layered stacks.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.linalg import solve_banded
from scipy.optimize import brentq

NM = 1e-9
FILM = 200.0
P1, P2, EPS1, EPS2 = 4.0, 8.0, 200.0, 250.0


def extract(eps_short, eps_long):
    """Interface capacitance (F/m2) and long-period permittivity."""
    cap = 2 * epsilon_0 * (1 / P1 - 1 / P2) / NM / (1 / eps_short - 1 / eps_long)
    inverse = (P2 / eps_long - P1 / eps_short) / (P2 - P1)
    return cap, 1 / inverse


def solve_poisson(inv_eps):
    """Stack permittivity from the charge at unit voltage, equal cells."""
    g = 1 / inv_eps
    n = len(g)
    bands = np.zeros((3, n - 1))
    bands[0, 1:] = -g[1:-1]
    bands[1] = g[:-1] + g[1:]
    bands[2, :-1] = -g[1:-1]
    rhs = np.zeros(n - 1)
    rhs[0] = g[0]
    inner = solve_banded((1, 1), bands, rhs)
    phi = np.concatenate(([1.0], inner, [0.0]))
    displacement = g * (phi[:-1] - phi[1:]) * n
    assert np.ptp(displacement) < 1e-6 * displacement.mean()
    return displacement.mean()


def stack(period, eps_a, eps_b, frac_a=0.5, mid_start=True, h=0.01):
    """Bulk step profile of 1/eps, distance to and parity of nearest interface.
    mid_start: film begins in the middle of an A layer (2 interfaces/period);
    otherwise it begins with a full A layer (one interface fewer)."""
    z = (np.arange(int(round(FILM / h))) + 0.5) * h
    base = np.arange(int(round(FILM / period))) * period
    if mid_start:
        first = base + frac_a * period / 2
        pos = np.sort(np.concatenate((first, first + (1 - frac_a) * period)))
    else:
        pos = np.sort(np.concatenate((base + frac_a * period, base + period)))[:-1]
    bulk = np.where(np.searchsorted(pos, z) % 2 == 0, 1 / eps_a, 1 / eps_b)
    gap = np.abs(z[:, None] - pos[None, :])
    nearest = gap.argmin(axis=1)
    return bulk, gap.min(axis=1), nearest % 2


def exponential_stack(period, eps_a, eps_b, s_pair, w, **kw):
    """1/eps profile with interface excess decaying over the length w."""
    bulk, dist, parity = stack(period, eps_a, eps_b, **kw)
    return bulk + np.asarray(s_pair)[parity] / (2 * w) * np.exp(-dist / w)


# Main extraction
C, eps_inf = extract(EPS1, EPS2)
s = epsilon_0 / C / NM
p_star = 2 * s * eps_inf


def law(period):
    return eps_inf * period / (period + p_star)


eps_a = 250.0
eps_b = 1 / (2 / eps_inf - 1 / eps_a)

# Unequal interfaces: the Poisson solution must return, within the tolerances,
# the data and the harmonic mean of the two capacitances
s_pair = (1.5 * s, 0.5 * s)
c_pair = [epsilon_0 / (x * NM) for x in s_pair]
num = [solve_poisson(exponential_stack(p, eps_a, eps_b, s_pair, 0.1))
       for p in (P1, P2)]
fine = solve_poisson(exponential_stack(P1, eps_a, eps_b, s_pair, 0.1, h=0.005))
c_num, inf_num = extract(*num)
c_mean = 2 / (1 / c_pair[0] + 1 / c_pair[1])
assert abs(num[0] / EPS1 - 1) < 1e-3 and abs(num[1] / EPS2 - 1) < 1e-3
assert abs(c_num / c_mean - 1) < 2e-3
assert abs(inf_num * (0.5 / eps_a + 0.5 / eps_b) - 1) < 1e-3
assert abs(fine / num[0] - 1) < 5e-4
num16 = 1 / np.mean(exponential_stack(8.0, eps_a, eps_b, s_pair, 0.1))
assert abs(num16 / num[1] - 1) < 1e-6  # field average equals charge response
num2 = solve_poisson(exponential_stack(2.0, eps_a, eps_b, s_pair, 0.1))
assert abs(num2 / law(2.0) - 1) < 5e-3  # tails cut off at mid-layer still matter slightly at 2 nm

# Rival law through the same two points: eps linear in 1/period
slope = (EPS1 - EPS2) / (1 / P1 - 1 / P2)
rival_inf = EPS1 - slope / P1

# Interface as a real layer of one cell
cell = 0.4
eps_layer = 1 / (1 / eps_inf + s / cell)
c_layer = epsilon_0 * eps_layer / (cell * NM)
for p, target in ((P1, EPS1), (P2, EPS2)):
    bulk, dist, _ = stack(p, eps_a, eps_b)
    box = np.where(dist < cell / 2, 1 / eps_layer, bulk)
    assert abs(solve_poisson(box) / target - 1) < 1e-6

# Electrodes and the missing last interface
c_el = 1.0
s_el = epsilon_0 / c_el / NM
offset = (2 * s_el - s) / FILM
inf_el = 1 / (1 / eps_inf - offset)
with_el = []
for p in (P1, P2):
    prof = exponential_stack(p, eps_a, eps_b, (s, s), 0.1, mid_start=False)
    prof[[0, -1]] += s_el / 0.01
    with_el.append(solve_poisson(prof))
c_app, inf_app = extract(*with_el)
assert abs(c_app / C - 1) < 2e-3
assert abs((1 / inf_app - 1 / eps_inf) / offset - 1) < 2e-2

# Interface regions cut off at mid-layer
overlap = {}
for w in (0.4, 1.0):
    held = [1 - np.exp(-p / (4 * w)) for p in (P1, P2)]
    matrix = [[1, 2 * held[0] / P1], [1, 2 * held[1] / P2]]
    x_inf, s_w = np.linalg.solve(matrix, [1 / EPS1, 1 / EPS2])
    overlap[w] = (held[0], held[1], epsilon_0 / (s_w * NM), 1 / x_inf)
    for p, target in ((P1, EPS1), (P2, EPS2)):
        prof = exponential_stack(p, 1 / x_inf, 1 / x_inf, (s_w, s_w), w)
        assert abs(solve_poisson(prof) / target - 1) < 1e-3

# Composition slip in the short-period sample
slip = 0.05
shift = slip * (1 / eps_a - 1 / eps_b)
c_slip, inf_slip = extract(1 / (1 / EPS1 - shift), EPS2)
slipped = solve_poisson(exponential_stack(P1, eps_a, eps_b, (s, s), 0.1,
                                          frac_a=0.5 + slip))
even = solve_poisson(exponential_stack(P1, eps_a, eps_b, (s, s), 0.1))
assert abs((1 / slipped - 1 / even) / shift - 1) < 1e-2

# Measurement error of each permittivity
rel = 0.02
err_c = rel * np.hypot(1 / EPS1, 1 / EPS2) / (1 / EPS1 - 1 / EPS2)
err_inf = rel * np.hypot(P2 / EPS2, P1 / EPS1) / (P2 / EPS2 - P1 / EPS1)
rng = np.random.default_rng(7)
e1 = EPS1 * (1 + rel * rng.standard_normal(200000))
e2 = EPS2 * (1 + rel * rng.standard_normal(200000))
c_s, inf_s = extract(e1, e2)
assert abs(np.std(C / c_s) / err_c - 1) < 0.02
assert abs(np.std(eps_inf / inf_s) / err_inf - 1) < 0.02

# Field tuning: E = D/(eps0*eps) + beta*D^3
beta, volt = 1e10, 0.1
field = volt / (FILM * NM)
d_lin = epsilon_0 * EPS2 * field
tuning = 3 * beta * epsilon_0 * EPS2 * d_lin**2


def displacement_at(e):
    return brentq(lambda d: d / (epsilon_0 * EPS2) + beta * d**3 - e,
                  0, 2 * d_lin, xtol=1e-18, rtol=1e-14)


de = 0.01 * field
eps_diff = (displacement_at(field + de) - displacement_at(field - de)) / (2 * de)
assert abs((1 - eps_diff / (epsilon_0 * EPS2)) / tuning - 1) < 0.01

# Leakage through the A layers only
sigma, freq = 1e-6, 1e4
x = sigma / (2 * np.pi * freq * epsilon_0 * eps_a)
share_a = 0.5 / eps_a * EPS1
leak = share_a * (1 - share_a) * x**2
complex_inverse = 1 / EPS1 - 0.5 / eps_a + 0.5 / (eps_a * (1 - 1j * x))
leak_direct = (1 / complex_inverse).real / EPS1 - 1
assert abs(leak_direct / leak - 1) < 0.01

print(f"periods: {P1:.0f} and {P2:.0f} nm; permittivities: {EPS1:.0f} and {EPS2:.0f}")
print(f"vacuum permittivity: {epsilon_0:.5e} F/m")
print(f"inverse permittivities: {1/EPS1:.4f} and {1/EPS2:.4f}")
print(f"interface capacitance C: {C:.3f} F/m2 = {100*C:.1f} uF/cm2")
print(f"two interfaces in series: {C/2:.3f} F/m2")
print(f"excess length s per interface: {s:.5f} nm")
print(f"long-period permittivity: {eps_inf:.1f}; inverse {1/eps_inf:.5f}")
print(f"crossover period P*: {p_star:.3f} nm")
for p in (P1, P2):
    print(f"interface share of 1/eps at {p:.0f} nm: {100*p_star/(p+p_star):.1f} %")
for p in (2.0, 16.0):
    print(f"eps at {p:.0f} nm: law {law(p):.1f}, rival {rival_inf+slope/p:.1f}")
print(f"rival law: long-period eps {rival_inf:.1f}, slope {slope:.1f} nm")
print(f"model layers: eps_A {eps_a:.0f}, eps_B {eps_b:.1f}; film {FILM:.0f} nm")
print(f"unequal interfaces: C1 {c_pair[0]:.3f}, C2 {c_pair[1]:.3f} F/m2")
print(f"Poisson eps at 4 and 8 nm: {num[0]:.3f}, {num[1]:.3f}")
print(f"Poisson extraction: C {c_num:.3f} F/m2, eps_inf {inf_num:.2f}")
print(f"mesh 0.01 to 0.005 nm, shift of eps at 4 nm: {fine-num[0]:.4f}")
print(f"Poisson eps at 2 nm: {num2:.2f}")
print(f"interface layer {cell:.1f} nm: eps {eps_layer:.1f}, full C {c_layer:.3f} F/m2")
print(f"electrodes, each {c_el:.1f} F/m2: excess length {s_el:.5f} nm")
print(f"electrode and end offset of 1/eps: {offset:.3e}")
print(f"eps_inf corrected for electrodes and end: {inf_el:.1f}")
for w, (h1, h2, cw, iw) in overlap.items():
    print(f"decay length {w:.1f} nm: held fractions {h1:.3f}, {h2:.3f}")
    print(f"  corrected C {cw:.3f} F/m2, eps_inf {iw:.1f}")
print(f"A-fraction slip {slip:.2f} at 4 nm: shift of 1/eps {shift:.2e}")
print(f"  corrected C {c_slip:.3f} F/m2, eps_inf {inf_slip:.1f}")
print(f"error of each eps: {100*rel:.0f} %")
print(f"  error of 1/C {100*err_c:.1f} %, of 1/eps_inf {100*err_inf:.1f} %")
print(f"tuning inputs: beta {beta:.0e} V m5/C3, voltage {volt:.1f} V")
print(f"  field {field/1e6:.2f} MV/m, D {d_lin:.3e} C/m2, drop of eps {tuning:.1e}")
print(f"leakage inputs: sigma {sigma:.0e} S/m, frequency {freq/1e3:.0f} kHz")
print(f"  x {x:.2e}, share p {share_a:.2f}, rise of eps at 4 nm {leak:.1e}")
print("all good")
```

Printed output:

```
periods: 4 and 8 nm; permittivities: 200 and 250
vacuum permittivity: 8.85419e-12 F/m
inverse permittivities: 0.0050 and 0.0040
interface capacitance C: 2.214 F/m2 = 221.4 uF/cm2
two interfaces in series: 1.107 F/m2
excess length s per interface: 0.00400 nm
long-period permittivity: 333.3; inverse 0.00300
crossover period P*: 2.667 nm
interface share of 1/eps at 4 nm: 40.0 %
interface share of 1/eps at 8 nm: 25.0 %
eps at 2 nm: law 142.9, rival 100.0
eps at 16 nm: law 285.7, rival 275.0
rival law: long-period eps 300.0, slope -400.0 nm
model layers: eps_A 250, eps_B 500.0; film 200 nm
unequal interfaces: C1 1.476, C2 4.427 F/m2
Poisson eps at 4 and 8 nm: 200.037, 250.026
Poisson extraction: C 2.215 F/m2, eps_inf 333.32
mesh 0.01 to 0.005 nm, shift of eps at 4 nm: -0.0250
Poisson eps at 2 nm: 143.44
interface layer 0.4 nm: eps 76.9, full C 1.703 F/m2
electrodes, each 1.0 F/m2: excess length 0.00885 nm
electrode and end offset of 1/eps: 6.854e-05
eps_inf corrected for electrodes and end: 341.1
decay length 0.4 nm: held fractions 0.918, 0.993
  corrected C 1.865 F/m2, eps_inf 354.5
decay length 1.0 nm: held fractions 0.632, 0.865
  corrected C 0.884 F/m2, eps_inf 544.6
A-fraction slip 0.05 at 4 nm: shift of 1/eps 1.00e-04
  corrected C 2.459 F/m2, eps_inf 322.6
error of each eps: 2 %
  error of 1/C 12.8 %, of 1/eps_inf 6.3 %
tuning inputs: beta 1e+10 V m5/C3, voltage 0.1 V
  field 0.50 MV/m, D 1.107e-03 C/m2, drop of eps 8.1e-05
leakage inputs: sigma 1e-06 S/m, frequency 10 kHz
  x 7.19e-03, share p 0.40, rise of eps at 4 nm 1.2e-05
all good
```
